# Gap-Tuned Hybrid Functionals and Defect Levels: Two Conditions, Two Mixing Fractions: test program

```python
# Result under test: in a localized-orbital model, the exact-exchange fraction
# that reproduces the host gap differs from the fraction that makes a defect
# orbital's filled eigenvalue equal its total-energy difference (linearity at
# the filled end), except at one matching orbital size.
# Symbols: J, U = bare self-Coulomb energies of host and defect orbitals;
# P = polarization energy of a unit charge; s = LSDA/exact exchange ratio of
# one electron in a Gaussian orbital; alpha = exact-exchange fraction.
# Host: cells with one spin-polarized electron in an s orbital, empty p triplet.
# All electrons, including added ones, are restricted to one spin direction.
# Hopping, overlap, dipole-dipole coupling and correlation are left out.
# Internal energies are in hartree and lengths in bohr.
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
host_width, spacing = 2.0, 7.0
delta, defect_site = 4.0 / EV, 8.0 / EV
widths = {"compact": 1.4, "diffuse": 2.4}


@lru_cache(maxsize=None)
def integrals(width):
    """Coulomb and dipole integrals of s and p_z Gaussians of one width."""
    exponent = 0.5 / width**2
    basis = {"H": [[0, [exponent, 1.0]], [1, [exponent, 1.0]]]}
    mol = gto.M(atom="H 0 0 0", basis=basis, unit="Bohr", spin=1, verbose=0)
    eri = mol.intor("int2e")
    dipole = mol.intor("int1e_r")[2, 0, 3]
    return (eri[0, 0, 0, 0], eri[0, 0, 3, 3], eri[0, 3, 0, 3],
            eri[3, 3, 3, 3], dipole)


nodes, node_weights = np.polynomial.legendre.leggauss(120)
x_radial, w_radial = 4 * (nodes + 1), 4 * node_weights
cosines, w_cosines = np.polynomial.legendre.leggauss(16)
X, C = np.meshgrid(x_radial, cosines, indexing="ij")
WEIGHT = 2 * np.pi * X**2 * np.outer(w_radial, w_cosines)


@lru_cache(maxsize=None)
def lsda_exchange(width, occ_s, occ_p):
    """LSDA exchange energy of a fully spin-polarized density."""
    if occ_s + occ_p == 0:
        return 0.0
    density = np.exp(-X**2) / (np.pi**1.5 * width**3)
    density = (density * (occ_s + 2 * occ_p * X**2 * C**2)).ravel()
    per_electron = libxc.eval_xc("LDA,", (density, np.zeros_like(density)),
                                 spin=1)[0]
    return float(np.sum(WEIGHT.ravel() * width**3 * density
                        * np.ravel(per_electron)))


def cell_energy(alpha, occ_s, occ_p):
    jss, jsp, ksp, jpp, _ = integrals(host_width)
    coulomb = 0.5 * (1 - alpha) * (jss * occ_s**2 + jpp * occ_p**2)
    coulomb += occ_s * occ_p * (jsp - alpha * ksp)
    return (delta * occ_p + coulomb
            + (1 - alpha) * lsda_exchange(host_width, occ_s, occ_p))


def spread_edges(alpha, pol, cells):
    """Removal and addition energies of a carrier spread over distant cells."""
    x = 1.0 / cells
    neutral = cell_energy(alpha, 1.0, 0.0)
    top = cells * (neutral - cell_energy(alpha, 1.0 - x, 0.0)) + pol * x
    bottom = cells * (cell_energy(alpha, 1.0, x) - neutral) - pol * x
    return np.array([top, bottom])


def band_edges(alpha, pol):
    """Limit of infinitely many cells, by removal of the 1/cells term."""
    return 2 * spread_edges(alpha, pol, 1000) - spread_edges(alpha, pol, 500)


def defect_energy(alpha, width, pol, f):
    self_coulomb = integrals(width)[0]
    return (defect_site * f + 0.5 * (1 - alpha) * self_coulomb * f**2
            + (1 - alpha) * lsda_exchange(width, f, 0.0) - pol * f**2)


def filled_eigenvalue(alpha, width, pol, h=1e-3):
    return (defect_energy(alpha, width, pol, 1 + h)
            - defect_energy(alpha, width, pol, 1 - h)) / (2 * h)


def chord_deviation(alpha, width, pol, f):
    return (defect_energy(alpha, width, pol, f)
            - f * defect_energy(alpha, width, pol, 1.0))


def exact_gap(pol):
    """Two-electron, empty and neutral cells, with polarized surroundings."""
    _, jsp, ksp, _, _ = integrals(host_width)
    return delta + jsp - ksp - 2 * pol


def find_gap_alpha(pol):
    def miss(alpha):
        top, bottom = band_edges(alpha, pol)
        return bottom - top - exact_gap(pol)
    return brentq(miss, -1.0, 2.0)


def find_linear_alpha(width, pol):
    return brentq(lambda a: filled_eigenvalue(a, width, pol)
                  - defect_energy(a, width, pol, 1.0), -1.0, 2.0)


def find_mean_alpha(width, pol):
    t, w = np.polynomial.legendre.leggauss(16)
    t, w = 0.5 * (t + 1), 0.5 * w
    def mean(alpha):
        return sum(3 * ti**2 * wi * chord_deviation(alpha, width, pol, ti**3)
                   for ti, wi in zip(t, w))
    return brentq(mean, -1.0, 2.0)


# Closed Gaussian integrals against the integral library and the grid.
s = np.sqrt(2) * 0.75**2.5 * (6 / np.pi)**(1 / 3)
J = np.sqrt(2 / np.pi) / host_width
jss, jsp, ksp, jpp, dipole = integrals(host_width)
assert np.allclose([jss, jsp, ksp], [J, 5 * J / 6, J / 6], atol=1e-9)
assert abs(abs(dipole) - host_width / np.sqrt(2)) < 1e-9
for width in (host_width, *widths.values()):
    ratio = -lsda_exchange(width, 1.0, 0.0) / (0.5 * integrals(width)[0])
    assert abs(ratio - s) < 1e-6


# Lattice sum of R^-4: theta-function integral against a direct sum.
def theta_cubed_minus_one(t):
    tail = 2 * sum(np.exp(-np.pi * n**2 * t) for n in range(1, 7))
    return 3 * tail + 3 * tail**2 + tail**3


lattice_sum = np.pi**2 * (1.5 + quad(
    lambda t: (t + t**-1.5) * theta_cubed_minus_one(t), 1, 20)[0])


def cube_sum(half):
    n = np.arange(-half, half + 1)**2
    r2 = (n[:, None, None] + n[None, :, None] + n[None, None, :]).astype(float)
    r2[half, half, half] = np.inf
    return np.sum(r2**-2)


small, large = 20, 40
direct = ((large + 0.5) * cube_sum(large) - (small + 0.5) * cube_sum(small))
direct /= large - small
assert abs(direct - lattice_sum) < 1e-3
P = host_width**2 * lattice_sum / (2 * delta * spacing**4)


# Polarization from diagonalization of each four-state cell in its field.
def polarization_ratio(charge, half=6):
    n = np.arange(-half, half + 1)
    sites = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T * spacing
    sites = sites[np.any(sites != 0, axis=1)]
    distance = np.linalg.norm(sites, axis=1)
    field = charge * sites / distance[:, None]**3
    matrix = np.zeros((len(sites), 4, 4))
    for k in range(3):
        matrix[:, k + 1, k + 1] = delta
        matrix[:, 0, k + 1] = matrix[:, k + 1, 0] = dipole * field[:, k]
    gain = -np.linalg.eigvalsh(matrix)[:, 0].sum()
    linear = host_width**2 / (2 * delta) * np.sum(field**2)
    return gain / linear


response_ratio = polarization_ratio(1.0)
assert 0.95 < response_ratio < 1.0
assert abs(polarization_ratio(0.1) - 1) < 1e-3

# Host edges and gap condition.
for alpha in (0.0, 0.4, 1.0):
    top, bottom = band_edges(alpha, P)
    assert abs(top - (1 - alpha) * J * (1 - 2 * s / 3)) < 1e-5
    gap_formula = delta + 2 * J / 3 - (1 - alpha) * J * (5 - s) / 6
    assert abs(bottom - top - gap_formula) < 1e-5
true_gap = exact_gap(P)
assert abs(true_gap - (delta + 2 * J / 3 - 2 * P)) < 1e-8
alpha_gap = find_gap_alpha(P)
assert abs(alpha_gap - (1 - 12 * P / (J * (5 - s)))) < 1e-4
edge_errors = band_edges(alpha_gap, P) - np.array([P, P + true_gap])
assert abs(edge_errors[0] - edge_errors[1]) < 1e-6
limit_gap = np.diff(band_edges(alpha_gap, P))[0]
gap_by_cells = {m: np.diff(spread_edges(alpha_gap, P, m))[0]
                for m in (1, 10, 100, 1000)}
decay = (gap_by_cells[100] - limit_gap) / (gap_by_cells[1000] - limit_gap)
assert abs(decay - 10) < 0.5

# Without screening both conditions must return full exact exchange.
assert abs(find_gap_alpha(0.0) - 1) < 1e-4
assert abs(find_linear_alpha(widths["compact"], 0.0) - 1) < 1e-4

true_level = defect_site - 2 * P  # exact addition energy minus exact top edge


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f}" + (f" {unit}" if unit else ""))


show("host orbital width", host_width, "bohr", 1)
show("lattice spacing", spacing, "bohr", 1)
show("one-electron splitting Delta", delta * EV)
show("defect one-electron energy e_d", defect_site * EV)
show("LSDA/exact exchange ratio s", s, "", 4)
show("lattice sum of R^-4", lattice_sum, "", 4)
show("host self-Coulomb J", J * EV)
show("polarization energy P", P * EV)
show("diagonalized/linear polarization", response_ratio, "", 4)
show("exact model gap", true_gap * EV)
show("exact valence edge", P * EV)
show("exact defect level above valence edge", true_level * EV)
for alpha in (0.0, 1.0):
    show(f"hybrid gap at alpha={alpha:.0f}",
         np.diff(band_edges(alpha, P))[0] * EV)
show("gap-tuned alpha_G", alpha_gap, "", 4)
show("common edge error at alpha_G", edge_errors[0] * EV)
for cells, value in gap_by_cells.items():
    show(f"gap at alpha_G, carrier over {cells} cells", value * EV)

# Defect conditions and their consequences for the two orbital sizes.
for name, width in widths.items():
    U = np.sqrt(2 / np.pi) / width
    alpha_linear = find_linear_alpha(width, P)
    alpha_mean = find_mean_alpha(width, P)
    assert abs(alpha_linear - (1 - 6 * P / (U * (3 - s)))) < 1e-4
    assert abs(alpha_mean - (1 - 14 * P / (U * (7 - 3 * s)))) < 1e-4
    sign = 1 if name == "compact" else -1
    assert sign * (alpha_linear - alpha_gap) > 0.05
    assert sign * (alpha_mean - alpha_gap) > 0.05
    print(f"{name} defect: width {width:.1f} bohr, U {U * EV:.3f} eV")
    print(f"  alpha_K {alpha_linear:.4f}, alpha_M {alpha_mean:.4f}")
    for tag, alpha in (("alpha_G", alpha_gap), ("alpha_K", alpha_linear)):
        top, bottom = band_edges(alpha, P)
        total = defect_energy(alpha, width, P, 1.0)
        eigenvalue = filled_eigenvalue(alpha, width, P)
        level_error = total - top - true_level
        predicted = (0.5 * (1 - alpha) * U * (1 - s)
                     - ((1 - alpha) * J * (1 - 2 * s / 3) - P))
        assert abs(level_error - predicted) < 1e-5
        if tag == "alpha_G":
            miss = P * (2 * U * (3 - s) / (J * (5 - s)) - 1)
            assert abs(eigenvalue - total - miss) < 2e-5
        deviation = max(abs(chord_deviation(alpha, width, P, f))
                        for f in np.linspace(0, 1, 101))
        print(f"  at {tag}: gap {(bottom - top) * EV:.3f} eV, "
              f"valence edge {top * EV:.3f} eV")
        print(f"    total-energy level above edge {(total - top) * EV:.3f} eV, "
              f"error {level_error * EV:.3f} eV")
        print(f"    filled eigenvalue above edge {(eigenvalue - top) * EV:.3f} "
              f"eV, error {(eigenvalue - top - true_level) * EV:.3f} eV")
        print(f"    eigenvalue minus total-energy difference "
              f"{(eigenvalue - total) * EV + 0.0:.3f} eV")
        print(f"    largest deviation from chord {deviation * EV:.3f} eV")

# The one size at which both conditions select the same fraction.
matching_width = host_width * 2 * (3 - s) / (5 - s)
matching_alpha = find_linear_alpha(matching_width, P)
assert abs(matching_alpha - alpha_gap) < 1e-4
matching_error = (defect_energy(matching_alpha, matching_width, P, 1.0)
                  - band_edges(matching_alpha, P)[0] - true_level)
show("matching defect width", matching_width, "bohr")
show("alpha_K at matching width", matching_alpha, "", 4)
show("level error at matching width", matching_error * EV)
print("finished without a failed check")
```

It prints:

```
host orbital width: 2.0 bohr
lattice spacing: 7.0 bohr
one-electron splitting Delta: 4.000 eV
defect one-electron energy e_d: 8.000 eV
LSDA/exact exchange ratio s: 0.8547
lattice sum of R^-4: 16.5323
host self-Coulomb J: 10.856 eV
polarization energy P: 2.549 eV
diagonalized/linear polarization: 0.9832
exact model gap: 6.139 eV
exact valence edge: 2.549 eV
exact defect level above valence edge: 2.901 eV
hybrid gap at alpha=0: 3.737 eV
hybrid gap at alpha=1: 11.237 eV
gap-tuned alpha_G: 0.3202
common edge error at alpha_G: 0.625 eV
gap at alpha_G, carrier over 1 cells: 5.906 eV
gap at alpha_G, carrier over 10 cells: 6.117 eV
gap at alpha_G, carrier over 100 cells: 6.136 eV
gap at alpha_G, carrier over 1000 cells: 6.138 eV
compact defect: width 1.4 bohr, U 15.508 eV
  alpha_K 0.5402, alpha_M 0.4812
  at alpha_G: gap 6.139 eV, valence edge 3.175 eV
    total-energy level above edge 3.042 eV, error 0.140 eV
    filled eigenvalue above edge 4.262 eV, error 1.361 eV
    eigenvalue minus total-energy difference 1.220 eV
    largest deviation from chord 0.230 eV
  at alpha_K: gap 7.789 eV, valence edge 2.147 eV
    total-energy level above edge 3.822 eV, error 0.920 eV
    filled eigenvalue above edge 3.822 eV, error 0.920 eV
    eigenvalue minus total-energy difference -0.000 eV
    largest deviation from chord 0.092 eV
diffuse defect: width 2.4 bohr, U 9.046 eV
  alpha_K 0.2119, alpha_M 0.1106
  at alpha_G: gap 6.139 eV, valence edge 3.175 eV
    total-energy level above edge 2.723 eV, error -0.179 eV
    filled eigenvalue above edge 2.372 eV, error -0.529 eV
    eigenvalue minus total-energy difference -0.350 eV
    largest deviation from chord 0.152 eV
  at alpha_K: gap 5.326 eV, valence edge 3.681 eV
    total-energy level above edge 2.288 eV, error -0.613 eV
    filled eigenvalue above edge 2.288 eV, error -0.613 eV
    eigenvalue minus total-energy difference 0.000 eV
    largest deviation from chord 0.092 eV
matching defect width: 2.070 bohr
alpha_K at matching width: 0.3202
level error at matching width: -0.107 eV
finished without a failed check
```
